**Imaginary potential and the attenuation of a 5 eV electron beam**

The program tests the relation \(W=\kappa\sqrt{2mE+\kappa^2}/m\), with \(\kappa=1/(2L)\), in atomic units. Here \(E\) is the kinetic energy, \(m\) the mass, \(L\) the density attenuation length, and \(-iW\) the loss potential. It asserts agreement with a root search on the complex wave number and, for the free-electron mass, with numerical integration of the wave equation through absorbing slabs. It also asserts the flux balance, the leading error of the weak-loss formula and the small reflection at the entrance. For \(E=5\) eV and \(L=10\) angstrom, the output gives \(W=0.437\) eV. A transport eigenproblem tests the estimate for isotropic elastic scattering, in which the required loss strength falls to 0.137 eV for an elastic mean free path of 10 angstrom. There \(L\) is the decay length in depth of all 5 eV electrons, far from the surface. Random walks test the root-mean-square distance of 70.7 angstrom for 25 isotropic flights with a constant mean length of 10 angstrom.

## Verification by program

```python
# Result under test: a beam of kinetic energy E in a uniform potential -iW has
# density exp(-x/L), with W = kappa*sqrt(2*m*E + kappa^2)/m, kappa = 1/(2L),
# in atomic units; for weak loss W = v/(2L). For E = 5 eV and L = 10 angstrom,
# W is near 0.44 eV. Here m is the mass, v the speed, kappa the amplitude decay.
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import solve_ivp, simpson
from scipy.optimize import brentq

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10
TIME_FS = physical_constants["atomic unit of time"][0] * 1e15


def required_loss(energy_ev, length_ang, mass=1.0):
    """Closed formula for W in eV."""
    kappa = BOHR / (2 * length_ang)
    energy = energy_ev / HARTREE
    return HARTREE * kappa * np.sqrt(2 * mass * energy + kappa**2) / mass


def loss_by_root(energy_ev, length_ang, mass=1.0):
    """Search for W using the complex wave number itself."""
    def mismatch(loss_ev):
        k = np.sqrt(2 * mass * (energy_ev + 1j * loss_ev) / HARTREE)
        return 2 * k.imag - BOHR / length_ang
    return brentq(mismatch, 1e-8, 20.0, xtol=1e-13)


def slab(energy_ev, loss_ev, thickness_ang):
    """Integrate the wave equation back from a purely outgoing wave.
    Returns transmission, reflection and absorption from the density."""
    energy, loss = energy_ev / HARTREE, loss_ev / HARTREE
    d, k0 = thickness_ang / BOHR, np.sqrt(2 * energy)

    def rhs(x, y):
        return np.array([y[1], -2 * (energy + 1j * loss) * y[0]])

    x = np.linspace(d, 0.0, 2001)
    sol = solve_ivp(rhs, (d, 0.0), np.array([1.0 + 0j, 1j * k0]),
                    method="DOP853", t_eval=x, rtol=1e-10, atol=1e-12)
    assert sol.success
    psi, slope = sol.y[0, -1], sol.y[1, -1]
    incoming = (psi + slope / (1j * k0)) / 2
    reflected = (psi - slope / (1j * k0)) / 2
    density_integral = simpson(np.abs(sol.y[0, ::-1])**2, x=x[::-1])
    absorbed = 2 * loss * density_integral / (k0 * abs(incoming)**2)
    return 1 / abs(incoming)**2, abs(reflected / incoming)**2, absorbed


def measured_length(energy_ev, loss_ev):
    """Attenuation length in angstrom from two thick slabs."""
    thin = slab(energy_ev, loss_ev, 30.0)[0]
    thick = slab(energy_ev, loss_ev, 60.0)[0]
    return 30.0 / np.log(thin / thick)


E, L = 5.0, 10.0
speed = np.sqrt(2 * E / HARTREE)
hbar_v = speed * HARTREE * BOHR
W = required_loss(E, L)
W_weak = hbar_v / (2 * L)
lifetime = TIME_FS * HARTREE / (2 * W)
k0_ang = speed / BOHR

# Closed formula against the complex wave number, also for another mass.
for energy, length, mass in [(5, 10, 1), (2, 4, 1), (6, 10, 0.7)]:
    assert abs(required_loss(energy, length, mass)
               / loss_by_root(energy, length, mass) - 1) < 1e-9

# Numerical waves: residual interference from the far face is about 2e-5.
L_wave = measured_length(E, W)
assert abs(L_wave / L - 1) < 5e-5
L_wave_weak = measured_length(E, W_weak)
weak_error = L_wave_weak / L - 1
weak_error_formula = W_weak**2 / (8 * E**2)
assert abs(weak_error - weak_error_formula) < 5e-5
assert round(W, 2) == 0.44

# Local loss law: missing flux equals 2W times the integrated density.
T10, R10, A10 = slab(E, W, L)
assert A10 > 0 and abs(1 - T10 - R10 - A10) < 1e-6
assert abs(T10 / np.exp(-1) - 1) < 3e-3  # excess mostly from matching at the two faces, less from echoes

# Entrance reflection; the far-face echo changes it by under one per cent.
R_face = slab(E, W, 60.0)[1]
R_formula = W**2 / (16 * E**2)
assert abs(R_face / R_formula - 1) < 0.02

W_amplitude = loss_by_root(E, L / 2)  # amplitude length L: density length L/2
L_rounded = measured_length(E, 0.44)

# Isotropic elastic scattering: loss part when L is the depth decay of all
# 5 eV electrons far from the surface.
elastic_path = 10.0
total_rate = 1 / (L * np.tanh(elastic_path / L))
loss_rate = total_rate - 1 / elastic_path
W_elastic = hbar_v * loss_rate / 2
cosines, weights = np.polynomial.legendre.leggauss(64)
transport = (total_rate * np.eye(64)
             - np.outer(np.ones(64), weights) / (2 * elastic_path))
rates = np.linalg.eigvals(transport / cosines[:, None])
assert np.max(np.abs(rates.imag)) < 1e-8
slowest = np.min(rates.real[rates.real > 0])
assert abs(slowest * L - 1) < 1e-7

# Motion after loss: isotropic flights with exponentially distributed lengths.
quantum = 0.2
flights = int(round(E / quantum))
spread = L * np.sqrt(2 * flights)
rng = np.random.default_rng(7)
position = np.zeros((60000, 3))
for _ in range(flights):
    direction = rng.normal(size=position.shape)
    direction /= np.linalg.norm(direction, axis=1)[:, None]
    position += direction * rng.exponential(L, size=(len(position), 1))
spread_walk = np.sqrt(np.mean(np.sum(position**2, axis=1)))
assert abs(spread_walk / spread - 1) < 0.015  # sampling error about 0.2 %

print(f"Input kinetic energy E: {E:.1f} eV")
print(f"Input density attenuation length L: {L:.1f} angstrom = {L/10:.1f} nm")
print(f"Hartree energy: {HARTREE:.5f} eV")
print(f"Bohr radius: {BOHR:.6f} angstrom")
print(f"E: {E/HARTREE:.6f} hartree")
print(f"L: {L/BOHR:.5f} bohr")
print(f"Speed v: {speed:.6f} atomic units")
print(f"hbar*v: {hbar_v:.4f} eV angstrom")
print(f"Wave number without loss: {k0_ang:.4f} 1/angstrom")
print(f"Wavelength without loss: {2*np.pi/k0_ang:.3f} angstrom")
print(f"Amplitude decay kappa: {1/(2*L):.4f} 1/angstrom")
print(f"kappa: {BOHR/(2*L):.6f} 1/bohr")
print(f"W, weak-loss formula: {W_weak:.5f} eV")
print(f"W, exact formula: {W:.5f} eV = {W/HARTREE:.6f} hartree")
print(f"Ratio W/E: {W/E:.4f}")
print(f"Lifetime hbar/(2W): {lifetime:.4f} fs")
print(f"L from numerical wave, exact W: {L_wave:.4f} angstrom")
print(f"L from numerical wave, weak-formula W: {L_wave_weak:.4f} angstrom")
print(f"Relative excess of L, numerical wave: {weak_error:.3e}")
print(f"Relative excess of L, W^2/(8E^2): {weak_error_formula:.3e}")
print(f"L from numerical wave, W = 0.44 eV: {L_rounded:.3f} angstrom")
print(f"10 angstrom slab, transmitted fraction: {T10:.5f}")
print(f"10 angstrom slab, reflected fraction: {R10:.2e}")
print(f"10 angstrom slab, absorbed fraction: {A10:.5f}")
print(f"exp(-1) for comparison: {np.exp(-1):.5f}")
print(f"60 angstrom slab, reflected fraction: {R_face:.3e}")
print(f"Entrance reflection W^2/(16E^2): {R_formula:.3e}")
print(f"W if 10 angstrom were the amplitude length: {W_amplitude:.4f} eV")
print(f"W for effective mass 0.8: {required_loss(E, L, 0.8):.4f} eV")
print(f"W for effective mass 1.2: {required_loss(E, L, 1.2):.4f} eV")
print(f"W for kinetic energy 6 eV: {required_loss(6, L):.4f} eV")
print(f"Assumed elastic mean free path: {elastic_path:.1f} angstrom")
print(f"Total removal rate with elastic part: {total_rate:.5f} 1/angstrom")
print(f"True loss rate in that case: {loss_rate:.5f} 1/angstrom")
print(f"W for true loss in that case: {W_elastic:.4f} eV")
print(f"Depth decay from transport eigenproblem: {1/slowest:.4f} angstrom")
print(f"Assumed vibrational quantum: {quantum:.1f} eV")
print(f"Number of flights to spend E: {flights}")
print(f"Rms displacement, formula: {spread:.1f} angstrom = {spread/10:.2f} nm")
print(f"Rms displacement, random walks: {spread_walk:.1f} angstrom")
print("PASS")
```

Printed output:

```
Input kinetic energy E: 5.0 eV
Input density attenuation length L: 10.0 angstrom = 1.0 nm
Hartree energy: 27.21139 eV
Bohr radius: 0.529177 angstrom
E: 0.183747 hartree
L: 18.89726 bohr
Speed v: 0.606212 atomic units
hbar*v: 8.7292 eV angstrom
Wave number without loss: 1.1456 1/angstrom
Wavelength without loss: 5.485 angstrom
Amplitude decay kappa: 0.0500 1/angstrom
kappa: 0.026459 1/bohr
W, weak-loss formula: 0.43646 eV
W, exact formula: 0.43688 eV = 0.016055 hartree
Ratio W/E: 0.0874
Lifetime hbar/(2W): 0.7533 fs
L from numerical wave, exact W: 10.0001 angstrom
L from numerical wave, weak-formula W: 10.0096 angstrom
Relative excess of L, numerical wave: 9.642e-04
Relative excess of L, W^2/(8E^2): 9.525e-04
L from numerical wave, W = 0.44 eV: 9.929 angstrom
10 angstrom slab, transmitted fraction: 0.36831
10 angstrom slab, reflected fraction: 7.46e-04
10 angstrom slab, absorbed fraction: 0.63094
exp(-1) for comparison: 0.36788
60 angstrom slab, reflected fraction: 4.739e-04
Entrance reflection W^2/(16E^2): 4.772e-04
W if 10 angstrom were the amplitude length: 0.8762 eV
W for effective mass 0.8: 0.4886 eV
W for effective mass 1.2: 0.3987 eV
W for kinetic energy 6 eV: 0.4785 eV
Assumed elastic mean free path: 10.0 angstrom
Total removal rate with elastic part: 0.13130 1/angstrom
True loss rate in that case: 0.03130 1/angstrom
W for true loss in that case: 0.1366 eV
Depth decay from transport eigenproblem: 10.0000 angstrom
Assumed vibrational quantum: 0.2 eV
Number of flights to spend E: 25
Rms displacement, formula: 70.7 angstrom = 7.07 nm
Rms displacement, random walks: 70.7 angstrom
PASS
```
